# Why a One-Relaxation-Time Parabolic Band Shows No Magnetoresistance in a Hall Bar: a numerical check

```python
"""Zero transverse magnetoresistance of a one-relaxation-time parabolic band.

Result under test: rho_xx(B) = m/(n e^2 tau) at every field B, although
sigma_xx(B) = sigma_0/(1 + (mu B)^2), where mu = e tau/m, sigma_0 = n e mu.
n: sheet density, m: band mass, tau: relaxation time, B: field along z.
Electrons carry charge -e. A long Hall bar imposes zero transverse current.
The conductivity is computed from numerically integrated electron orbits
(memory of the past path fades as exp(-t/tau)) and a Fermi distribution.
The example uses rough typical values of an AlGaN/GaN transistor channel.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

e, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e

# Rough typical inputs
density = 1.0e17            # m^-2
mobility = 0.20             # m^2/Vs
mass = 0.20 * m0
temperature = 300.0         # K
field_max = 10.0            # T
width, length = 100e-6, 500e-6   # m
current = 100e-6            # A
gap_eV = 3.4
phonon = 0.092 * e          # longitudinal optical phonon energy, J
minor_fraction, minor_mobility = 0.05, 0.05   # assumed second channel

tau0 = mass * mobility / e
sigma0 = density * e * mobility
rho0 = 1 / sigma0
dos = mass / (np.pi * hbar**2)


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


# Energy nodes; a panel edge sits at the phonon emission threshold
panels = [gauss(a, b, 80) for a, b in
          [(0, phonon), (phonon, 0.3 * e), (0.3 * e, 0.95 * e)]]
energy = np.concatenate([p[0] for p in panels])
energy_w = np.concatenate([p[1] for p in panels])


def fermi(en, chem, temp):
    return expit(-(en - chem) / (kB * temp))


def chemical_potential(temp, alpha=0.0):
    """Fixes the density; alpha (1/J) is the nonparabolicity."""
    def excess(chem_eV):
        occ = fermi(energy, chem_eV * e, temp)
        return dos * np.sum(energy_w * (1 + 2*alpha*energy) * occ)/density - 1
    return e * brentq(excess, -0.5, 0.5)


def orbit_shells(B, tau, alpha=0.0, mx=mass, my=mass):
    """Conductivity tensor resolved by energy shell, from orbits.

    Band: E(1 + alpha E) = px^2/2mx + py^2/2my, with mx*my = mass^2.
    Scaled momentum q_i = p_i/sqrt(m_i). Time is followed backwards.
    """
    tau = np.broadcast_to(tau, energy.shape)
    chem = chemical_potential(temperature, alpha)
    occ = fermi(energy, chem, temperature)
    slow = 1 + 2 * alpha * energy
    weight = dos * slow * occ * (1 - occ) / (kB * temperature) * energy_w
    angle = 0.3 + np.arange(4) * np.pi / 2
    radius = np.sqrt(2 * energy * (1 + alpha * energy))
    q = radius[None, :, None] * np.array(
        [np.cos(angle), np.sin(angle)])[:, None, :]
    root = np.sqrt(np.array([mx, my]))[:, None, None]
    to_velocity = 1 / (root * slow[None, :, None])
    steps, h = 2000, 0.015          # time in units of each shell's tau
    turn = np.array([1.0, -1.0])[:, None, None] * e * B \
        * tau[None, :, None] / root

    def rate(state):
        return turn * (state * to_velocity)[::-1]

    v_start = q * to_velocity
    memory = np.zeros_like(q)
    for k in range(steps + 1):
        simpson = 1 if k in (0, steps) else (4 if k % 2 else 2)
        memory += simpson * h / 3 * np.exp(-k * h) * q * to_velocity
        k1 = rate(q)
        k2 = rate(q + 0.5 * h * k1)
        k3 = rate(q + 0.5 * h * k2)
        k4 = rate(q + h * k3)
        q = q + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    pair = np.mean(v_start[:, None] * memory[None, :], axis=-1)
    return e**2 * weight * tau * pair


def transverse_shell_currents(shells):
    """Shell currents along y for Ex = 1 and zero total current along y."""
    s = shells.sum(axis=-1)
    hall = -s[1, 0] / s[1, 1]
    along = s[0, 0] + s[0, 1] * hall
    return (shells[1, 0] + shells[1, 1] * hall) / along, hall


# Constant relaxation time: orbits against the derived tensor
table = []
for B in (0.0, 2.5, 5.0, field_max):
    shells = orbit_shells(B, tau0)
    sig = shells.sum(axis=-1)
    rho = np.linalg.inv(sig)
    x = mobility * B
    assert abs(sig[0, 0] / sigma0 - 1 / (1 + x**2)) < 1e-6
    assert abs(sig[0, 1] / sigma0 + x / (1 + x**2)) < 1e-6
    assert abs(rho[0, 0] / rho0 - 1) < 1e-6
    assert abs(rho[1, 0] + B / (density * e)) < 1e-6 * rho0
    table.append((B, x, sig[0, 0], rho[0, 0]))
sigma_top, rho_top = sig, rho
shell_y, hall_ratio = transverse_shell_currents(shells)
assert np.sum(np.abs(shell_y)) < 1e-6
direct_part = sig[0, 0] / sigma0
hall_part = sig[0, 1] * hall_ratio / sigma0
assert abs(direct_part + hall_part - 1) < 1e-6

# A single ellipse with constant tau also has no magnetoresistance
rho_ell = np.linalg.inv(
    orbit_shells(field_max, tau0, mx=2*mass, my=mass/2).sum(axis=-1))
assert abs(rho_ell[0, 0] / (2 * rho0) - 1) < 1e-6
assert abs(rho_ell[1, 1] / (rho0 / 2) - 1) < 1e-6


# Energy-dependent relaxation time
def phonon_rate_shape(temp):
    """Linearized optical-phonon collision rate, constant coupling."""
    chem = chemical_potential(temp)
    bose = 1 / np.expm1(phonon / (kB * temp))
    absorb = bose + fermi(energy + phonon, chem, temp)
    emit = bose + 1 - fermi(energy - phonon, chem, temp)
    return absorb + np.where(energy > phonon, emit, 0.0)


def transport_weight(temp):
    occ = fermi(energy, chemical_potential(temp), temp)
    w = energy_w * energy * occ * (1 - occ)
    return w / w.sum()


def magnetoresistance(weights, taus, omega):
    z = np.sum(weights * taus / (1 - 1j * omega * taus))
    return (1 / z).real * np.sum(weights * taus) - 1


w300 = transport_weight(temperature)
shape300 = phonon_rate_shape(temperature)
coupling = np.sum(w300 / shape300) / tau0
tau_ph = 1 / (coupling * shape300)
omega_c = e * field_max / mass
mr_phonon = magnetoresistance(w300, tau_ph, omega_c)
shells_ph = orbit_shells(field_max, tau_ph)
rho_ph = np.linalg.inv(shells_ph.sum(axis=-1))
assert abs(rho_ph[0, 0] / rho0 - 1 - mr_phonon) < 2e-5
assert mr_phonon > 1e-3
tau_mean = np.sum(w300 * tau_ph)
tau_spread = np.sqrt(np.sum(w300 * tau_ph**2) - tau_mean**2) / tau_mean

# Long-tau shells drift to the magnetic side, short-tau shells opposite
shell_y_ph, hall_ph = transverse_shell_currents(shells_ph)
tau_balance = -hall_ph / omega_c
clear = np.abs(tau_ph / tau_balance - 1) > 1e-3
assert np.all((shell_y_ph[clear] > 0) == (tau_ph[clear] > tau_balance))
circulating = 0.5 * np.sum(np.abs(shell_y_ph))

# Weak-field variance law
weak = e * 0.1 / mass
t1, t2, t3 = [np.sum(w300 * tau_ph**k) for k in (1, 2, 3)]
weak_law = weak**2 * (t3 / t1 - (t2 / t1)**2)
assert abs(magnetoresistance(w300, tau_ph, weak) / weak_law - 1) < 0.02

# No distribution of relaxation times gives a negative value
rng = np.random.default_rng(4)
lowest = min(magnetoresistance(rng.dirichlet(np.ones(4)),
                               np.exp(rng.normal(size=4)),
                               np.exp(rng.normal()))
             for _ in range(3000))
assert lowest > -1e-12


# Field in a rectangle of unit width: contacts at x = 0 and x = ratio
def bar_field(x, y, ratio, theta):
    """Phase and log-modulus of Ex - i Ey; theta is the Hall angle."""
    x, y = np.broadcast_arrays(np.atleast_1d(x), np.atleast_1d(y))
    order = np.arange(1, 6002, 2)[:, None]
    a = order * np.pi / ratio
    coef = 4 * theta / (order * np.pi)
    near = np.exp(a * (np.abs(y) - 0.5))
    far = np.exp(-a * (np.abs(y) + 0.5))
    norm = 1 + np.exp(-a)
    phase = np.sum(coef * np.sin(a*x) * (near + far) / norm, axis=0)
    logmod = -np.sum(coef * np.cos(a*x) * np.sign(y)
                     * (near - far) / norm, axis=0)
    return phase, logmod


def bar_voltage(ratio, theta, y=0.0):
    x, w = gauss(0, ratio, 200)
    phase, logmod = bar_field(x, y, ratio, theta)
    return np.sum(w * np.exp(logmod) * np.cos(phase))


def bar_current(ratio, theta, place=0.5):
    y, w = gauss(-0.5, 0.5, 200)
    phase, logmod = bar_field(place * ratio, y, ratio, theta)
    return np.sum(w * np.exp(logmod) * np.cos(theta)
                  * np.cos(theta - phase))


def two_terminal(ratio, theta):
    return bar_voltage(ratio, theta) / bar_current(ratio, theta) / ratio


theta = np.arctan(mobility * field_max)
mid_current = bar_current(1.0, theta)
assert abs(bar_current(1.0, theta, 0.25) / mid_current - 1) < 3e-4
assert abs(bar_voltage(1.0, theta, 0.25) / bar_voltage(1.0, theta) - 1) < 1e-5
square = two_terminal(1.0, theta)
assert abs(square * np.cos(theta) - 1) < 1e-4
strip = two_terminal(0.01, theta)
assert abs(strip - (1 + (mobility * field_max)**2)) < 0.15
aspect = length / width
bar_two = two_terminal(aspect, theta)
xe, we = gauss(aspect / 4, 3 * aspect / 4, 200)
edge_log = bar_field(xe, 0.5, aspect, theta)[1]
bar_four = (np.sum(we * np.exp(edge_log)) * np.cos(theta)
            / (aspect / 2) / bar_current(aspect, theta))
assert abs(bar_four - 1) < 1e-3 < bar_two - 1

# Other neglected effects, sized for the same numbers
alpha = (1 - mass / m0)**2 / (gap_eV * e)
kane_zero = np.linalg.inv(orbit_shells(0.0, tau0, alpha).sum(axis=-1))
kane_top = np.linalg.inv(orbit_shells(field_max, tau0, alpha).sum(axis=-1))
mr_kane = kane_top[0, 0] / kane_zero[0, 0] - 1
assert 1e-5 < mr_kane < 1e-2
mr_two = magnetoresistance(
    np.array([1 - minor_fraction, minor_fraction]),
    np.array([mobility, minor_mobility]), field_max)
thermal = 2 * np.pi**2 * kB * temperature / (hbar * omega_c)
sdh = 4 * thermal / np.sinh(thermal) * np.exp(-np.pi / (omega_c * tau0))
quantum = e**2 / (np.pi * const.h) / sigma0
tau_301 = np.sum(transport_weight(301.0)
                 / (coupling * phonon_rate_shape(301.0)))
drift = tau0 / tau_301 - 1
field_x = rho0 * current / width
heating = e * mobility * field_x**2 * 1e-12 / e

print(f"sheet density: {density*1e-4:.2e} cm^-2")
print(f"mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"band mass: {mass/m0:.2f} m0")
print(f"temperature: {temperature:.0f} K")
print(f"relaxation time: {tau0*1e12:.3f} ps")
print(f"zero-field sheet conductivity: {sigma0*1e3:.3f} mS")
print(f"zero-field sheet resistance: {rho0:.1f} ohm/sq")
for B, x, s, r in table:
    print(f"B {B:4.1f} T: muB {x:.2f}, sigma_xx {s*1e3:.3f} mS,"
          f" rho_xx {r:.1f} ohm/sq")
print(f"sigma_xy at 10 T: {sigma_top[0,1]*1e3:.3f} mS")
print(f"rho_yx at 10 T: {rho_top[1,0]:.1f} ohm")
print(f"1/sigma_xx at 10 T: {1/sigma_top[0,0]:.1f} ohm/sq")
print(f"Ey/Ex at 10 T: {hall_ratio:.3f}")
print(f"Hall angle at 10 T: {np.degrees(theta):.1f} deg")
print(f"direct part of jx/(sigma0 Ex): {direct_part:.3f}")
print(f"Hall-field part of jx/(sigma0 Ex): {hall_part:.3f}")
print(f"bar width, length: {width*1e6:.0f}, {length*1e6:.0f} um")
print(f"probe spacing: {length/2*1e6:.0f} um")
print(f"current: {current*1e6:.0f} uA")
print(f"field along bar: {field_x/100:.2f} V/cm")
print(f"probe voltage: {rho0*current*aspect/2*1e3:.1f} mV")
print(f"Hall voltage size at 10 T: {abs(rho_top[1,0])*current*1e3:.1f} mV")
print("resistance ratio R(10 T)/R(0), geometry only:")
print(f"  four-terminal, this bar: {bar_four:.5f}")
print(f"  two-terminal, this bar: {bar_two:.3f}")
print(f"  two-terminal, square: {square:.3f}")
print(f"  two-terminal, length/width 0.01: {strip:.3f}")
print("neglected effects at 10 T:")
print(f"  phonon energy assumed: {phonon/e*1e3:.0f} meV")
print(f"  phonon tau relative spread: {tau_spread:.3f}")
print(f"  phonon tau(E) magnetoresistance, constant coupling: {mr_phonon*100:.2f} %")
print(f"  circulating transverse current: {circulating*100:.1f} % of jx")
print(f"  gap assumed: {gap_eV:.1f} eV")
print(f"  nonparabolic magnetoresistance: {mr_kane*100:.3f} %")
print(f"  second channel: {minor_fraction*100:.0f} % of electrons"
      f" at {minor_mobility*1e4:.0f} cm2/Vs")
print(f"  second-channel magnetoresistance: {mr_two*100:.2f} %")
print(f"  Landau spacing: {hbar*omega_c/e*1e3:.2f} meV")
print(f"  thermal energy: {kB*temperature/e*1e3:.2f} meV")
print(f"  Fermi energy at 0 K: {density/dos/e*1e3:.1f} meV")
print(f"  Shubnikov-de Haas amplitude: {sdh:.1e} of rho_xx")
print(f"  interference and interaction correction scale: {quantum*100:.2f} % of sigma0")
print(f"  zero-field resistance drift, phonon model: {drift*100:.2f} % per K")
print(f"  energy gain per electron in 1 ps: {heating*1e6:.3f} ueV")
print("every check passed")
```

It prints:

```
sheet density: 1.00e+13 cm^-2
mobility: 2000 cm2/Vs
band mass: 0.20 m0
temperature: 300 K
relaxation time: 0.227 ps
zero-field sheet conductivity: 3.204 mS
zero-field sheet resistance: 312.1 ohm/sq
B  0.0 T: muB 0.00, sigma_xx 3.204 mS, rho_xx 312.1 ohm/sq
B  2.5 T: muB 0.50, sigma_xx 2.563 mS, rho_xx 312.1 ohm/sq
B  5.0 T: muB 1.00, sigma_xx 1.602 mS, rho_xx 312.1 ohm/sq
B 10.0 T: muB 2.00, sigma_xx 0.641 mS, rho_xx 312.1 ohm/sq
sigma_xy at 10 T: -1.282 mS
rho_yx at 10 T: -624.2 ohm
1/sigma_xx at 10 T: 1560.4 ohm/sq
Ey/Ex at 10 T: -2.000
Hall angle at 10 T: 63.4 deg
direct part of jx/(sigma0 Ex): 0.200
Hall-field part of jx/(sigma0 Ex): 0.800
bar width, length: 100, 500 um
probe spacing: 250 um
current: 100 uA
field along bar: 3.12 V/cm
probe voltage: 78.0 mV
Hall voltage size at 10 T: 62.4 mV
resistance ratio R(10 T)/R(0), geometry only:
  four-terminal, this bar: 1.00005
  two-terminal, this bar: 1.258
  two-terminal, square: 2.236
  two-terminal, length/width 0.01: 4.936
neglected effects at 10 T:
  phonon energy assumed: 92 meV
  phonon tau relative spread: 0.375
  phonon tau(E) magnetoresistance, constant coupling: 12.19 %
  circulating transverse current: 7.1 % of jx
  gap assumed: 3.4 eV
  nonparabolic magnetoresistance: 0.019 %
  second channel: 5 % of electrons at 500 cm2/Vs
  second-channel magnetoresistance: 2.27 %
  Landau spacing: 5.79 meV
  thermal energy: 25.85 meV
  Fermi energy at 0 K: 119.7 meV
  Shubnikov-de Haas amplitude: 7.6e-37 of rho_xx
  interference and interaction correction scale: 0.38 % of sigma0
  zero-field resistance drift, phonon model: 1.11 % per K
  energy gain per electron in 1 ps: 0.019 ueV
every check passed
```
